# Wagner's Integrated Diffusion Coefficient for a Single Growing Line Compound: test program

```python
"""
Result under test: a line compound growing between mutually insoluble pure
elements A (left) and B (right) has the integrated diffusion coefficient
    D_int = N (1 - N) X^2 / (2 t)
N: mole fraction of B in the compound; X: layer thickness; t: time.
D_int is the interdiffusion coefficient integrated over the compound's narrow
homogeneity range. Fluxes are multiplied by the molar volume (velocity units).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import erf, erfc


def wagner(N, X, t):
    return N * (1 - N) * X**2 / (2 * t)


# ---- Grid simulation: no interface is tracked ------------------------------
# Conservation, a flux law and local equilibrium together set the growth.
# Unit cells, D_int = 1. The potential phi is flat in two-phase cells and rises
# from 0 to 1 over the compound range, with D varying threefold in that range.
def potential(c, low, width):
    s = (c - low) / width
    np.maximum(s, 0.0, out=s)
    np.minimum(s, 1.0, out=s)
    return 0.5 * s * (1.0 + s)


def simulate(N, width, target_cells):
    low, high = N - width / 2, N + width / 2
    n_left = math.ceil((1 - N) * target_cells) + 12
    n_right = math.ceil(N * target_cells) + 12
    c = np.concatenate([np.zeros(n_left), np.ones(n_right)])
    t_end = N * (1 - N) * target_cells**2 / 2
    steps = 4 * math.ceil(t_end / (4 * 0.27 * width))
    dt = t_end / steps
    thickness = []
    for step in range(1, steps + 1):
        phi = potential(c, low, width)
        transfer = phi[1:] - phi[:-1]
        transfer *= dt
        c[:-1] += transfer
        c[1:] -= transfer
        if step == steps // 4 or step == steps:
            part = np.minimum(1, np.minimum(c / low, (1 - c) / (1 - high)))
            thickness.append(part.sum())
    return c, potential(c, low, width), thickness, t_end


N = 1 / 3
sim_width = 0.02
c, phi, (X_quarter, X_end), t_sim = simulate(N, sim_width, 80)
assert c[0] < 1e-12 and c[-1] > 1 - 1e-12      # couple is still semi-infinite
sim_estimate = wagner(N, X_end, t_sim)
sim_growth = X_end / X_quarter
# Allowance: finite range (about 1.2 % for this D) plus about one cell in eighty.
assert abs(sim_estimate - 1) < 0.05
assert abs(sim_growth - 2) < 0.06

# Flux recovered from the profile alone, against the flux in the simulation.
left_B = np.cumsum(c)[:-1]
right_A = np.sum(1 - c) - np.cumsum(1 - c)[:-1]
c_face = 0.5 * (c[1:] + c[:-1])
flux_profile = ((1 - c_face) * left_B + c_face * right_A) / (2 * t_sim)
flux_direct = phi[1:] - phi[:-1]
in_layer = np.where((phi > 0.2) & (phi < 0.8))[0][:-1]
flux_error = np.max(np.abs(flux_profile[in_layer] / flux_direct[in_layer] - 1))
assert len(in_layer) > 30 and flux_error < 0.05


# ---- Two-boundary similarity solution with constant D = 1 ------------------
def similarity_ratio(N, width):
    """Wagner estimate divided by the true D_int = width."""
    low, high = N - width / 2, N + width / 2

    def balances(eta):
        slope = width * 2 / math.sqrt(math.pi) / (erf(eta[1]) - erf(eta[0]))
        return [low * eta[0] + slope * math.exp(-eta[0]**2) / 2,
                (1 - high) * eta[1] - slope * math.exp(-eta[1]**2) / 2]

    span = math.sqrt(width / (2 * N * (1 - N)))
    eta, _, flag, message = fsolve(balances, [-(1 - N) * span, N * span],
                                   xtol=1e-13, full_output=True)
    assert np.max(np.abs(balances(eta))) < 1e-10, message
    X_at_unit_time = 2 * (eta[1] - eta[0])
    return wagner(N, X_at_unit_time, 1.0) / width


for N_test in (0.25, 1 / 3, 0.5, 0.75):
    excess = similarity_ratio(N_test, 1e-3) - 1
    predicted = 1e-3 / (6 * N_test * (1 - N_test))
    assert abs(excess / predicted - 1) < 0.03  # next order in the width
    assert abs(similarity_ratio(N_test, 1e-5) - 1) < 1e-4
excess_wide = similarity_ratio(N, 1e-2) - 1
excess_narrow = similarity_ratio(N, 1e-3) - 1
predicted_narrow = 1e-3 / (6 * N * (1 - N))


# ---- Common tangents: range closes, potential drop stays finite ------------
def tangent_range_and_drop(N, g, K):
    G = lambda x: -g + K * (x - N)**2 / 2
    slope = lambda x: K * (x - N)
    xa = brentq(lambda x: G(x) - x * slope(x), N - 2 * g / (K * N), N,
                xtol=1e-15)
    xb = brentq(lambda x: G(x) + (1 - x) * slope(x), N,
                N + 2 * g / (K * (1 - N)), xtol=1e-15)
    return xb - xa, slope(xb) - slope(xa)


g_eV = 0.2
range_soft, drop_soft = tangent_range_and_drop(N, g_eV, 1e2)
range_stiff, drop_stiff = tangent_range_and_drop(N, g_eV, 1e4)
drop_limit = g_eV / (N * (1 - N))
assert range_stiff < range_soft / 50
assert abs(drop_stiff / drop_limit - 1) < 1e-3


# ---- Atom counting with both species mobile --------------------------------
def count_atoms(N, D, t, share_B, h=0.0, X0=0.1):
    """Consumed A and B as compound-equivalent lengths, and final thickness."""
    def rates(_, used):
        drive = D / (X0 + used[0] + used[1] + h)
        flux_B = share_B * drive / (1 - N)
        flux_A = (1 - share_B) * drive / N
        return [flux_A + flux_B * (1 - N) / N, flux_B + flux_A * N / (1 - N)]
    run = solve_ivp(rates, (0, t), [0.0, 0.0], rtol=1e-9, atol=1e-9)
    assert run.success
    used_A, used_B = run.y[:, -1]
    return used_A, used_B, X0 + used_A + used_B


# ---- Worked example: Mg / Mg2Si / Si, round model parameters ---------------
X_nm, t_s, T = 200.0, 1800.0, 523.0
D_nm2 = wagner(N, X_nm, t_s)
D_cm2 = D_nm2 * 1e-14
flux_nm = D_nm2 / X_nm
for share in (0.0, 0.5, 1.0):
    used_A, used_B, X_counted = count_atoms(N, D_nm2, t_s, share)
    assert abs(X_counted / X_nm - 1) < 1e-5
    assert abs(used_A / used_B - (1 - N) / N) < 1e-6
target_nm = 500.0
t_target = N * (1 - N) * target_nm**2 / (2 * D_nm2)
assert abs(count_atoms(N, D_nm2, t_target, 0.5)[2] / target_nm - 1) < 1e-5

# Interface resistance and initial layer: grow with D_nm2, then invert.
h_nm, X0_nm = 10.0, 20.0
X_slow = count_atoms(N, D_nm2, t_s, 0.5, h=h_nm)[2]
true_over_apparent_h = D_nm2 / wagner(N, X_slow, t_s)
assert abs(true_over_apparent_h - (1 + 2 * h_nm / X_slow)) < 1e-4
X_head = count_atoms(N, D_nm2, t_s, 0.5, X0=X0_nm)[2]
true_over_apparent_0 = D_nm2 / wagner(N, X_head, t_s)
assert abs(true_over_apparent_0 - (1 - (X0_nm / X_head)**2)) < 1e-5

# Unequal molar volumes (rough values, cm3 per mole of atoms).
V_Mg, V_Si, V_comp = 14.0, 12.0, 13.0
Mg_used = (1 - N) * X_nm * V_Mg / V_comp
Si_used = N * X_nm * V_Si / V_comp
atom_flux = flux_nm * 1e-7 / V_comp * const.N_A

# Si dissolved in Mg ahead of the moving interface (assumed generous values).
solubility, D_Mg_cm2 = 1e-4, 1e-13
length_nm = 2 * math.sqrt(D_Mg_cm2 * t_s) * 1e7
eta_front = (1 - N) * X_nm / length_nm
tail = quad(erfc, eta_front, np.inf)[0] / erfc(eta_front)
assert tail < 1 / math.sqrt(math.pi)
dissolved_effect = solubility * length_nm * tail / (N * X_nm)

# Temperature error and grain-boundary paths (assumed values).
kT_eV = const.k * T / const.e
E_eV, dT = 1.5, 5.0
T_factor = math.exp(E_eV * const.e / const.k * (1 / T - 1 / (T + dT)))
gb_nm, grain_nm, gb_ratio = 0.5, 50.0, 1e4
gb_area = 1 - (1 - gb_nm / grain_nm)**2
gb_factor = (1 - gb_area) + gb_area * gb_ratio
D_kinetic = D_cm2 * kT_eV / g_eV

print("TESTS")
print(f"simulation: range width (mole fraction) = {sim_width:.3f}")
print(f"simulation: final thickness = {X_end:.2f} cells")
print(f"simulation: Wagner estimate / true D_int = {sim_estimate:.4f}")
print(f"simulation: thickness ratio for 4x time = {sim_growth:.4f}")
print(f"profile inversion: largest flux error = {100*flux_error:.2f} %")
print(f"similarity: excess at width 0.01 = {100*excess_wide:.4f} %")
print(f"similarity: excess at width 0.001 = {100*excess_narrow:.4f} %")
print(f"first-order formula at width 0.001 = {100*predicted_narrow:.4f} %")
print(f"tangents, K = 100 eV: range = {range_soft:.6f}")
print(f"tangents, K = 100 eV: potential drop = {drop_soft:.5f} eV")
print(f"tangents, K = 10000 eV: range = {range_stiff:.6f}")
print(f"tangents, K = 10000 eV: potential drop = {drop_stiff:.5f} eV")
print(f"line-compound limit of the drop = {drop_limit:.5f} eV")
print("EXAMPLE Mg/Mg2Si/Si (round model inputs)")
print(f"mole fraction of Si N = {N:.4f}; N(1-N) = {N*(1-N):.4f}")
print(f"thickness = {X_nm:.0f} nm; time = {t_s:.0f} s; T = {T:.0f} K")
print(f"X^2/(2t) = {X_nm**2/(2*t_s)*1e-14:.4e} cm2/s")
print(f"D_int = {D_cm2:.4e} cm2/s = {D_cm2*1e-4:.4e} m2/s")
print(f"flux times molar volume j = {flux_nm:.5f} nm/s")
print(f"interdiffusion flux = {atom_flux:.3e} atoms/(cm2 s)")
print(f"growth rate at that time = {flux_nm/(N*(1-N)):.5f} nm/s")
print(f"Mg-side interface at {-(1-N)*X_nm:.1f} nm from contact plane")
print(f"Si-side interface at {N*X_nm:.1f} nm from contact plane")
print(f"time to reach {target_nm:.0f} nm = {t_target:.0f} s")
print(f"formation free energy released g (rough) = {g_eV:.1f} eV/atom")
print(f"kT = {kT_eV:.5f} eV; D_k = {D_kinetic:.3e} cm2/s")
print("NEGLECTED EFFECTS (rough or assumed inputs)")
print(f"molar volumes Mg, Si, Mg2Si = {V_Mg:.0f}, {V_Si:.0f}, "
      f"{V_comp:.0f} cm3/mol atoms")
print(f"Mg consumed = {Mg_used:.1f} nm; Si consumed = {Si_used:.1f} nm")
print(f"volume change on reaction = "
      f"{100*(X_nm/(Mg_used+Si_used)-1):.1f} %")
print(f"Si solubility in Mg = {solubility:.0e}; D in Mg = "
      f"{D_Mg_cm2:.0e} cm2/s")
print(f"dissolved Si raises D_int by {100*dissolved_effect:.4f} %")
print(f"interface resistance length h = {h_nm:.0f} nm")
print(f"with h: thickness = {X_slow:.1f} nm; true/apparent D_int = "
      f"{true_over_apparent_h:.4f}")
print(f"initial layer X0 = {X0_nm:.0f} nm")
print(f"with X0: thickness = {X_head:.1f} nm; true/apparent D_int = "
      f"{true_over_apparent_0:.4f}")
print(f"activation energy = {E_eV:.1f} eV; temperature error = {dT:.0f} K")
print(f"D_int factor for that temperature error = {T_factor:.3f}")
print(f"boundary width = {gb_nm:.1f} nm; grain size = {grain_nm:.0f} nm")
print(f"boundary/lattice diffusivity ratio = {gb_ratio:.0e}")
print(f"boundary area fraction = {gb_area:.4f}")
print(f"effective/lattice D_int = {gb_factor:.0f}")
print("done: every assertion held")
```

Printed output:

```
TESTS
simulation: range width (mole fraction) = 0.020
simulation: final thickness = 80.47 cells
simulation: Wagner estimate / true D_int = 1.0119
simulation: thickness ratio for 4x time = 2.0003
profile inversion: largest flux error = 0.87 %
similarity: excess at width 0.01 = 0.7572 %
similarity: excess at width 0.001 = 0.0751 %
first-order formula at width 0.001 = 0.0750 %
tangents, K = 100 eV: range = 0.009062
tangents, K = 100 eV: potential drop = 0.90618 eV
tangents, K = 10000 eV: range = 0.000090
tangents, K = 10000 eV: potential drop = 0.90006 eV
line-compound limit of the drop = 0.90000 eV
EXAMPLE Mg/Mg2Si/Si (round model inputs)
mole fraction of Si N = 0.3333; N(1-N) = 0.2222
thickness = 200 nm; time = 1800 s; T = 523 K
X^2/(2t) = 1.1111e-13 cm2/s
D_int = 2.4691e-14 cm2/s = 2.4691e-18 m2/s
flux times molar volume j = 0.01235 nm/s
interdiffusion flux = 5.719e+13 atoms/(cm2 s)
growth rate at that time = 0.05556 nm/s
Mg-side interface at -133.3 nm from contact plane
Si-side interface at 66.7 nm from contact plane
time to reach 500 nm = 11250 s
formation free energy released g (rough) = 0.2 eV/atom
kT = 0.04507 eV; D_k = 5.564e-15 cm2/s
NEGLECTED EFFECTS (rough or assumed inputs)
molar volumes Mg, Si, Mg2Si = 14, 12, 13 cm3/mol atoms
Mg consumed = 143.6 nm; Si consumed = 61.5 nm
volume change on reaction = -2.5 %
Si solubility in Mg = 1e-04; D in Mg = 1e-13 cm2/s
dissolved Si raises D_int by 0.0168 %
interface resistance length h = 10 nm
with h: thickness = 190.3 nm; true/apparent D_int = 1.1051
initial layer X0 = 20 nm
with X0: thickness = 201.0 nm; true/apparent D_int = 0.9901
activation energy = 1.5 eV; temperature error = 5 K
D_int factor for that temperature error = 1.371
boundary width = 0.5 nm; grain size = 50 nm
boundary/lattice diffusivity ratio = 1e+04
boundary area fraction = 0.0199
effective/lattice D_int = 200
done: every assertion held
```
